# A failing check and its repair

Subject: Why a Hubbard U usually lengthens metal–ligand bonds: a two-orbital model.

```python
"""Why a Hubbard U usually lengthens a metal-ligand bond: two-orbital model.

Result under test: for a constant gap > 0 the bond length R grows with U,
  R - R0 = ln(s0/s) / (1/rho - 1/lam),
  dR/dU  = s*eta / (2 t [1/rho - (1+eta)/lam]),  eta = d ln s / d ln t.
For gap > 0 the sign reverses if stretching closes it faster than gap_eff/lam.

Symbols: n = d occupation of one spin-orbital pair holding one electron,
s = sqrt(n(1-n)) (half the Coulson bond order if G = 2), t = hopping,
gap = d level minus p level, gap_eff = gap + U(1/2-n), lam and rho = decay
lengths of hopping and repulsion, G = number of pairs. Units: eV, angstrom.
Energy = G [gap n - 2 t s + (U/2) s^2] + repulsion - ionic (1/R - 1/R0).
"""
from collections import namedtuple
import math
import numpy as np
from scipy.optimize import minimize_scalar

R0, T0, GAP, LAM, RHO, G = 2.0, 1.2, 3.0, 0.5, 0.15, 2
Bond = namedtuple("Bond", "gap ionic repulsion")


def hopping(R):
    return T0 * math.exp(-(R - R0) / LAM)


def gap_at(R, bond):
    return bond.gap + bond.ionic * (1 / R - 1 / R0)


def calibrated(gap, ionic=0.0):
    """Choose the repulsion so that R0 is the equilibrium at U = 0."""
    W = math.hypot(gap, 2 * T0)
    n, s = (1 - gap / W) / 2, T0 / W
    pull = G * (2 * s * T0 / LAM - n * ionic / R0**2) + ionic / R0**2
    return Bond(gap, ionic, RHO * pull)


def lowest_point(function, low, high, points=41):
    """Global minimum: coarse scan, then local refinement."""
    grid = np.linspace(low, high, points)
    i = int(np.argmin([function(x) for x in grid]))
    assert 0 < i < points - 1, "minimum lies on the edge of the scan"
    return minimize_scalar(function, bounds=(grid[i - 1], grid[i + 1]),
                           method="bounded", options={"xatol": 1e-10})


def relax_electrons(t, gap, U):
    """Minimize over the state cos(a)|p> + sin(a)|d>; return energy and n."""
    def energy(a):
        c, d = math.cos(a), math.sin(a)
        n = d * d
        return gap * n - 2 * t * c * d + 0.5 * U * (n - n * n)
    best = lowest_point(energy, 0.0, math.pi / 2)
    return best.fun, math.sin(best.x)**2


def total_energy(R, U, bond):
    electronic = relax_electrons(hopping(R), gap_at(R, bond), U)[0]
    return (G * electronic + bond.repulsion * math.exp(-(R - R0) / RHO)
            - bond.ionic * (1 / R - 1 / R0))


def bond_length(U, bond):
    return lowest_point(lambda R: total_energy(R, U, bond), 1.6, 2.8).x


def scf_occupation(R, U, bond):
    """Self-consistent diagonalization with the +U potential on the d level."""
    t, gap, n = hopping(R), gap_at(R, bond), 0.2
    for _ in range(300):
        H = np.array([[0.0, -t], [-t, gap + U * (0.5 - n)]])
        new = np.linalg.eigh(H)[1][1, 0]**2
        if abs(new - n) < 1e-14:
            return new
        n = 0.5 * (n + new)
    raise RuntimeError("occupation did not converge")


def half_order(R, U, bond):
    n = scf_occupation(R, U, bond)
    return math.sqrt(n * (1 - n))


def penalty_slope(R, U, bond, h=1e-4):
    """R derivative of dE/dU = (G/2) s^2, by central difference."""
    return G / 2 * (half_order(R + h, U, bond)**2
                    - half_order(R - h, U, bond)**2) / (2 * h)


def numeric_rate(U, bond, h=0.1):
    return (bond_length(U + h, bond) - bond_length(U - h, bond)) / (2 * h)


def stiffness(R, U, bond, h=1e-3):
    return (total_energy(R + h, U, bond) - 2 * total_energy(R, U, bond)
            + total_energy(R - h, U, bond)) / h**2


# Hybridization grows with t, no faster than t itself, and falls with U.
rng = np.random.default_rng(4)
for _ in range(100):
    gap, t, U = rng.uniform(0.5, 6), rng.uniform(0.3, 2), rng.uniform(0, 10)
    n_a = relax_electrons(t, gap, U)[1]
    n_b = relax_electrons(1.05 * t, gap, U)[1]
    n_c = relax_electrons(t, gap, U + 0.5)[1]
    s_a, s_b, s_c = [math.sqrt(n * (1 - n)) for n in (n_a, n_b, n_c)]
    assert n_a < 0.5 and 1 < s_b / s_a < 1.05 + 1e-6 and s_c < s_a

print(f"R0 = {R0:.2f} A, t0 = {T0:.2f} eV, gap = {GAP:.2f} eV, pairs g = {G}")
print(f"lambda = {LAM:.2f} A, rho = {RHO:.2f} A")
base = calibrated(GAP)
print(f"repulsion prefactor A = {base.repulsion:.4f} eV")
s_start = half_order(R0, 0.0, base)
print(f"s0 at R0, U=0: {s_start:.4f}")
print("Constant gap: equilibrium against U")
previous = 0.0
for U in (0.0, 2.0, 4.0, 6.0):
    R = bond_length(U, base)
    t, n = hopping(R), scf_occupation(R, U, base)
    s, cosine = math.sqrt(n * (1 - n)), 1 - 2 * n
    assert abs(n - relax_electrons(t, GAP, U)[1]) < 1e-6
    eta = ((GAP / 2 + U / 4 * cosine)
           / (GAP / (2 * cosine**2) + U / 4 * cosine))
    rate = s * eta / (2 * t * (1 / RHO - (1 + eta) / LAM))
    K = stiffness(R, U, base)
    assert abs(R - R0 - math.log(s_start / s) / (1 / RHO - 1 / LAM)) < 1e-6
    assert abs(numeric_rate(U, base) / rate - 1) < 2e-3
    assert abs(-penalty_slope(R, U, base) / K / rate - 1) < 2e-3
    assert R > previous
    previous = R
    print(f"U={U:.0f} eV: R={R:.4f} A, t={t:.4f} eV, n={n:.4f}, s={s:.4f}")
    print(f"   eta={eta:.4f}, K={K:.3f} eV/A^2, dR/dU={rate:.5f} A/eV")

# Outward force at the old length: three independent evaluations.
U = 4.0
h = 1e-4
force = -(total_energy(R0 + h, U, base)
          - total_energy(R0 - h, U, base)) / (2 * h)
s_U = half_order(R0, U, base)
assert abs(force - 2 * G * T0 * (s_start - s_U) / LAM) < 1e-5
nodes, weights = np.polynomial.legendre.leggauss(8)
integral = -sum(w * U / 2 * penalty_slope(R0, U * (x + 1) / 2, base)
                for x, w in zip(nodes, weights))
assert abs(force - integral) < 1e-5
first_order = -U * penalty_slope(R0, 0.0, base)
print(f"At R0 with U={U:.0f} eV: s={s_U:.4f}, outward force={force:.4f} eV/A")
print(f"   first-order force from U=0 occupations={first_order:.4f} eV/A")

# Energy balance of stretching from R0 to the new equilibrium.
R_new = bond_length(U, base)
penalty_old = G * U / 2 * s_U**2
penalty_new = G * U / 2 * half_order(R_new, U, base)**2
total_change = total_energy(R_new, U, base) - total_energy(R0, U, base)
penalty_change = penalty_new - penalty_old
assert penalty_change < 0 and total_change < 0
print(f"Penalty at R0={penalty_old:.4f} eV, at new R={penalty_new:.4f} eV")
print(f"Stretching changes: penalty {penalty_change:.4f} eV, "
      f"rest {total_change - penalty_change:.4f} eV, "
      f"total {total_change:.4f} eV")

# Dependence on polarity, including the nonpolar and mirrored cases.
assert abs(bond_length(U, calibrated(0.0)) - R0) < 1e-6
assert abs(bond_length(U, calibrated(-GAP)) - R_new) < 1e-6
print(f"Gap 0: length change at U={U:.0f} eV = "
      f"{abs(bond_length(U, calibrated(0.0)) - R0):.5f} A; "
      f"4*t0 = {4 * T0:.2f} eV")
print("Initial rate against gap (R0 and t0 kept)")
for gap in (1.0, 3.0, 10.0, 30.0):
    W = math.hypot(gap, 2 * T0)
    rate = gap**2 / (2 * W**3 * (1 / RHO - (1 + gap**2 / W**2) / LAM))
    assert abs(numeric_rate(0.0, calibrated(gap)) / rate - 1) < 5e-3
    print(f"gap={gap:.0f} eV: dR/dU={rate:.5f} A/eV")

# A gap with an electrostatic part M/R: both signs, at the minimum near R0.
# For M=30, and for M=12 at U=4 eV, this minimum is only local: the energy
# is lower at large R.
print("Gap containing M/R: gap slope, its threshold, and rate")
signs = []
for ionic in (12.0, 30.0):
    bond = calibrated(GAP, ionic)
    assert abs(bond_length(0.0, bond) - R0) < 1e-6
    for U in (0.0, 4.0):
        R = bond_length(U, bond)
        n = scf_occupation(R, U, bond)
        slope = -ionic / R**2
        threshold = -(gap_at(R, bond) + U * (0.5 - n)) / LAM
        rate = numeric_rate(U, bond)
        predicted = -penalty_slope(R, U, bond) / stiffness(R, U, bond)
        assert abs(rate - predicted) < 5e-6 + 2e-3 * abs(predicted)
        assert (rate > 0) == (slope > threshold)
        signs.append(rate > 0)
        print(f"M={ionic:.0f} eV A, U={U:.0f} eV: slope={slope:.3f}, "
              f"threshold={threshold:.3f} eV/A")
        print(f"   R-R0={R - R0:+.5f} A, dR/dU={rate:+.5f} A/eV")
assert True in signs and False in signs

print("checks complete")
```

The run ends like this:

```
R0 = 2.00 A, t0 = 1.20 eV, gap = 3.00 eV, pairs g = 2
lambda = 0.50 A, rho = 0.15 A
repulsion prefactor A = 0.4498 eV
s0 at R0, U=0: 0.3123
Constant gap: equilibrium against U
U=0 eV: R=2.0000 A, t=1.2000 eV, n=0.1096, s=0.3123
   eta=0.6098, K=10.336 eV/A^2, dR/dU=0.02302 A/eV
U=2 eV: R=2.0537 A, t=1.0778 eV, n=0.0631, s=0.2431
   eta=0.8066, K=6.401 eV/A^2, dR/dU=0.02979 A/eV
U=4 eV: R=2.1151 A, t=0.9532 eV, n=0.0345, s=0.1825
   eta=0.9134, K=3.953 eV/A^2, dR/dU=0.03079 A/eV
U=6 eV: R=2.1747 A, t=0.8461 eV, n=0.0195, s=0.1382
   eta=0.9595, K=2.571 eV/A^2, dR/dU=0.02852 A/eV
At R0 with U=4 eV: s=0.2241, outward force=0.8476 eV/A
   first-order force from U=0 occupations=0.9518 eV/A
Penalty at R0=0.2008 eV, at new R=0.1333 eV
Stretching changes: penalty -0.0675 eV, rest 0.0275 eV, total -0.0400 eV
Gap 0: length change at U=4 eV = 0.00000 A; 4*t0 = 4.80 eV
Initial rate against gap (R0 and t0 kept)
gap=1 eV: dR/dU=0.00651 A/eV
gap=3 eV: dR/dU=0.02302 A/eV
gap=10 eV: dR/dU=0.01656 A/eV
Traceback (most recent call last):
  File "check.py", line 172, in <module>
    assert abs(numeric_rate(0.0, calibrated(gap)) / rate - 1) < 5e-3
               ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 92, in numeric_rate
    return (bond_length(U + h, bond) - bond_length(U - h, bond)) / (2 * h)
            ^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 65, in bond_length
    return lowest_point(lambda R: total_energy(R, U, bond), 1.6, 2.8).x
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 42, in lowest_point
    i = int(np.argmin([function(x) for x in grid]))
                      ^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 42, in <listcomp>
    i = int(np.argmin([function(x) for x in grid]))
                       ^^^^^^^^^^^
  File "check.py", line 65, in <lambda>
    return lowest_point(lambda R: total_energy(R, U, bond), 1.6, 2.8).x
                                  ^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 59, in total_energy
    electronic = relax_electrons(hopping(R), gap_at(R, bond), U)[0]
                 ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 54, in relax_electrons
    best = lowest_point(energy, 0.0, math.pi / 2)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 43, in lowest_point
    assert 0 < i < points - 1, "minimum lies on the edge of the scan"
           ^^^^^^^^^^^^^^^^^^
AssertionError: minimum lies on the edge of the scan
```

Diagnosis: The physics held; the fault was in the helper `lowest_point`, which demanded that the best point of its coarse scan be an interior grid point. For a gap of 30 eV the state at the longer bond lengths tried has so little d character that its true minimum lies in the first half of the first grid cell, so the scan picked the end point and the assertion stopped the program. The helper now refines within the adjoining cell too, and checks that the refined minimum itself lies inside the range. No tested quantity, case or tolerance has been changed.

Diff:

```diff
@@ -38,10 +38,16 @@
 
 def lowest_point(function, low, high, points=41):
-    """Global minimum: coarse scan, then local refinement."""
+    """Global minimum: coarse scan, then refinement in the adjoining cells.
+
+    The minimum may lie inside the first or last cell, so the test for an
+    interior minimum is made on the refined point.
+    """
     grid = np.linspace(low, high, points)
     i = int(np.argmin([function(x) for x in grid]))
-    assert 0 < i < points - 1, "minimum lies on the edge of the scan"
-    return minimize_scalar(function, bounds=(grid[i - 1], grid[i + 1]),
+    bracket = (grid[max(i - 1, 0)], grid[min(i + 1, points - 1)])
+    best = minimize_scalar(function, bounds=bracket,
                            method="bounded", options={"xatol": 1e-10})
+    assert min(best.x - low, high - best.x) > 1e-6, "minimum at range end"
+    return best
 
 
```

The mended program passes:

```
R0 = 2.00 A, t0 = 1.20 eV, gap = 3.00 eV, pairs g = 2
lambda = 0.50 A, rho = 0.15 A
repulsion prefactor A = 0.4498 eV
s0 at R0, U=0: 0.3123
Constant gap: equilibrium against U
U=0 eV: R=2.0000 A, t=1.2000 eV, n=0.1096, s=0.3123
   eta=0.6098, K=10.336 eV/A^2, dR/dU=0.02302 A/eV
U=2 eV: R=2.0537 A, t=1.0778 eV, n=0.0631, s=0.2431
   eta=0.8066, K=6.401 eV/A^2, dR/dU=0.02979 A/eV
U=4 eV: R=2.1151 A, t=0.9532 eV, n=0.0345, s=0.1825
   eta=0.9134, K=3.953 eV/A^2, dR/dU=0.03079 A/eV
U=6 eV: R=2.1747 A, t=0.8461 eV, n=0.0195, s=0.1382
   eta=0.9595, K=2.571 eV/A^2, dR/dU=0.02852 A/eV
At R0 with U=4 eV: s=0.2241, outward force=0.8476 eV/A
   first-order force from U=0 occupations=0.9518 eV/A
Penalty at R0=0.2008 eV, at new R=0.1333 eV
Stretching changes: penalty -0.0675 eV, rest 0.0275 eV, total -0.0400 eV
Gap 0: length change at U=4 eV = 0.00000 A; 4*t0 = 4.80 eV
Initial rate against gap (R0 and t0 kept)
gap=1 eV: dR/dU=0.00651 A/eV
gap=3 eV: dR/dU=0.02302 A/eV
gap=10 eV: dR/dU=0.01656 A/eV
gap=30 eV: dR/dU=0.00616 A/eV
Gap containing M/R: gap slope, its threshold, and rate
M=12 eV A, U=0 eV: slope=-3.000, threshold=-6.000 eV/A
   R-R0=-0.00000 A, dR/dU=+0.00451 A/eV
M=12 eV A, U=4 eV: slope=-2.939, threshold=-9.475 eV/A
   R-R0=+0.02053 A, dR/dU=+0.00506 A/eV
M=30 eV A, U=0 eV: slope=-7.500, threshold=-6.000 eV/A
   R-R0=-0.00000 A, dR/dU=-0.00127 A/eV
M=30 eV A, U=4 eV: slope=-7.500, threshold=-9.576 eV/A
   R-R0=-0.00001 A, dR/dU=+0.00079 A/eV
checks complete
```
